\section*{Methyl-torsion tunnelling splitting in a free-rotor basis with certified convergence}

\section{What fails without error control}

A methyl ligand that turns against a high threefold barrier has a torsional ground level split by tunnelling into an A level and an E level. The splitting is a small difference of two much larger energies, so a basis that looks adequate for the levels can be useless for the splitting. In the example below, five basis functions per symmetry sector give a splitting more than eleven times too large. With a much higher barrier, above the usual range for methyl groups, the danger is different: the basis is ample, but rounding can swamp the splitting. In the run reported below, double-precision diagonalisation gave the wrong sign and a magnitude about 26 times too large. An implementation therefore needs a bound on the truncation error and a separate estimate of the rounding error.

For this Hamiltonian, convergence with basis size is faster than exponential: the error falls factorially. This law must be kept apart from the smallness of the splitting at high barriers, which is a physical effect.

\section{Model and sectors}

Hartree atomic units are used. The methyl group is a rigid top with reduced moment of inertia $I$ about the torsion axis, and $F=1/(2I)$. The torsion is decoupled from all other motion:
\begin{equation}
H=-F\frac{d^2}{d\phi^2}+\frac V2(1-\cos3\phi),\qquad V>0,
\end{equation}
on functions of period $2\pi$. The free-rotor functions $e^{im\phi}/\sqrt{2\pi}$ have kinetic energy $Fm^2$. Since
\begin{equation}
-\frac V2\cos3\phi=-\frac V4\left(e^{3i\phi}+e^{-3i\phi}\right),
\end{equation}
the potential changes $m$ by $\pm3$ or leaves it alone. Hence $m$ modulo three is conserved. Write $m_k=3k+\sigma$ with $\sigma=0,\pm1$. In each sector the matrix is tridiagonal, with
\begin{equation}
H_{kk}=d_k=Fm_k^2+\frac V2,\qquad H_{k,k\pm1}=-b,\qquad b=\frac V4.
\end{equation}
The sector $\sigma=0$ is called A; $\sigma=\pm1$ form E and are degenerate, because $m\to-m$ maps one matrix onto the other. Only $\sigma=0,1$ need be diagonalised.

Keep $|k|\le K$. The three blocks, each of size $2K+1$, together contain every $m$ with $|m|\le3K+1$ once. Let $E_\sigma$ be the true lowest level of a sector, $U_\sigma$ the lowest eigenvalue of its truncated block $H_K$, and
\begin{equation}
\Delta=E_1-E_0,\qquad \Delta^K=U_1-U_0 .
\end{equation}

\paragraph{Positive ground vectors.} The energy of a coefficient vector is $\sum_k d_k|c_k|^2-2b\sum_k\mathrm{Re}(c_k^*c_{k+1})$. Replacing each $c_k$ by $|c_k|$ cannot raise it, so $|c|$ is also a ground vector and obeys
\begin{equation}
(d_k-E)c_k=b(c_{k-1}+c_{k+1}).\label{rec}
\end{equation}
If one of these non-negative coefficients vanished, both neighbours would vanish, and then all of them. So all are positive. Equality of the two energies also forces a common phase on the original $c_k$. Two orthogonal ground vectors would thus both be positive up to a phase, which is impossible; the ground vector is unique. The argument holds equally for truncated blocks and for blocks with altered diagonals.

\paragraph{Sign of the splitting.} Write an E ground function as $\psi=Re^{iS}$, where $R=|\psi|$ has period $2\pi/3$ and so belongs to A. Its kinetic energy contains $R'^2+R^2S'^2\ge R'^2$, hence $E_0\le E_1$. If the two were equal, $R$ would be an A ground function. It could not touch zero, since there $R=R'=0$ would make it vanish everywhere. Then $S'=0$ throughout, contradicting the factor $e^{2\pi i/3}$ that $\psi$ gains under $\phi\to\phi+2\pi/3$. Therefore $\Delta>0$.

\section{A two-sided bound}

Enlarging the basis enlarges the variational space, so $U_\sigma\ge E_\sigma$ and $U_\sigma$ does not rise with $K$. Two upper bounds do not bound a difference; lower bounds are needed too.

Truncation cuts one coupling at each end. Let $x$ be the last kept coefficient on one side and $y$ the first omitted one, with angular momentum $m_{\rm out}$. For any $t>0$,
\begin{equation}
-2b\,\mathrm{Re}(x^*y)\ge-bt|x|^2-\frac bt|y|^2 .
\end{equation}
This replaces the coupling by two diagonal shifts, and the kept block separates from the tails. Choose
\begin{equation}
t=\frac{b}{Fm_{\rm out}^2+V/4-U_\sigma},\qquad Fm_{\rm out}^2>U_\sigma.\label{t}
\end{equation}
The condition makes $0<t<1$. Within a tail, each coupling is bounded in the same way with $t=1$, which costs $b$ on each of its two sites. The first tail site is left with
\begin{equation}
d_{\rm out}-\frac bt-b
=Fm_{\rm out}^2+\frac V4-\left(Fm_{\rm out}^2+\frac V4-U_\sigma\right)=U_\sigma,
\end{equation}
and every later site with $d_k-2b=Fm_k^2>U_\sigma$. No tail state lies below $U_\sigma$. Let $L_\sigma$ be the lowest eigenvalue of the kept block after $bt_\pm$ has been subtracted from its two corner elements. Since $L_\sigma\le U_\sigma$, the whole operator is bounded below by $L_\sigma$. Thus
\begin{equation}
L_\sigma\le E_\sigma\le U_\sigma,\qquad
L_1-U_0\le\Delta\le U_1-L_0.\label{int}
\end{equation}
In exact arithmetic this interval is rigorous, and it uses no reference calculation. The omitted $m$ are $\pm(3K+3)$ for $\sigma=0$, and $3K+4$ and $-(3K+2)$ for $\sigma=1$.

\section{Pseudocode, cost and starting size}

\begin{verbatim}
input F, V, tol
choose the working precision
for K = 1, 2, 3, ...
  for sigma = 0, 1
    build the block, m = 3k+sigma, |k| <= K
    U[sigma] = lowest eigenvalue
    if F*m_out^2 <= U[sigma] on either side:
      go to next K
    subtract b*t from each corner element
    L[sigma] = lowest eigenvalue
  lo = L[1]-U[0];  hi = U[1]-L[0]
  if lo > 0 and hi-lo <= tol*lo:
    check rounding error against tol*lo
    return U[1]-U[0], lo, hi
\end{verbatim}

Because $\Delta\ge lo$, the stopping rule bounds the width relative to the true splitting. Each $K$ needs four lowest eigenvalues. Dense diagonalisation costs $O(K^3)$ per block. Bisection on a tridiagonal block counts negative pivots in $O(K)$ operations per step, or $O(pK)$ for $p$ bits. With dense methods, two blocks of size $2K+1$ replace one of size $3(2K+1)$, a saving of $27/2$ in leading operation count.

\section{Why convergence is factorial}

\subsection{An upper bound on the error}

Let $\chi$ be the normalised positive ground vector of the block with lowered corners. Using $\chi$ as a trial vector for the unaltered block gives
\begin{equation}
L_\sigma=\langle\chi|H_K|\chi\rangle-b\sum_\pm t_\pm\chi_{\pm K}^2
\ge U_\sigma-b\sum_\pm t_\pm\chi_{\pm K}^2 ,
\end{equation}
and therefore
\begin{equation}
U_\sigma-E_\sigma\le U_\sigma-L_\sigma\le b\sum_\pm t_\pm\chi_{\pm K}^2.\label{edge}
\end{equation}
The error is controlled by the weight at the edges. On the positive side the edge row reads $(d_K-bt-L_\sigma)\chi_K=b\chi_{K-1}$. As $t<1$,
\begin{equation}
\left(Fm_K^2+\frac V4-L_\sigma\right)\chi_K\le b\chi_{K-1}.
\end{equation}
The single function $k=0$ is a trial state of energy $F\sigma^2+V/2$, so $L_\sigma\le U_\sigma\le F\sigma^2+V/2$. Define
\begin{equation}
T(m)=\frac{V/4}{F(m^2-\sigma^2)-V/4}.
\end{equation}
Where $F(m^2-\sigma^2)>V/2$, one has $0<T<1$, and the edge row gives $\chi_K\le T(m_K)\chi_{K-1}<\chi_{K-1}$. One site further in,
\begin{equation}
(d_k-L_\sigma)\chi_k=b(\chi_{k-1}+\chi_{k+1})\le b(\chi_{k-1}+\chi_k),
\end{equation}
which gives $\chi_k\le T(m_k)\chi_{k-1}$ again. The induction runs inward until the condition on $m$ fails; the coefficient reached there is at most one. The negative side works alike. Since also $t\le T(m_{\rm out})$,
\begin{equation}
U_\sigma-E_\sigma\le b\sum_\pm T(m_{\rm out})\prod_kT(m_k)^2,\label{prior}
\end{equation}
where the product covers the kept sites on that side that satisfy the condition, and $m_{\rm out}$ must satisfy it too. This bound needs no diagonalisation.

For large $|k|$, $T(m_k)=(V/36F)k^{-2}[1+O(1/|k|)]$. The corrections multiply up to a power of $K$ at most, so the error is bounded by
\begin{equation}
\frac{(V/36F)^{2K}}{(K!)^4}\times(\text{a power of }K).\label{law}
\end{equation}
Successive values of this expression have a ratio tending to zero. No fixed exponential describes it.

\subsection{The rate is sharp}

Let $f$ be the positive normalised ground vector of the truncated block and $c$ that of the full sector. For $|k|\le K$ the full equation is the truncated one plus the severed couplings. Multiplying it by $f_k$ and summing gives
\begin{equation}
U_\sigma\langle f|c\rangle-b(f_Kc_{K+1}+f_{-K}c_{-K-1})=E_\sigma\langle f|c\rangle ,
\end{equation}
\begin{equation}
U_\sigma-E_\sigma=\frac{b(f_Kc_{K+1}+f_{-K}c_{-K-1})}{\langle f|c\rangle}.\label{id}
\end{equation}
All terms are positive. From \eqref{rec}, dropping $c_{k+1}>0$ gives $c_k/c_{k-1}>b/(d_k-E_\sigma)$ for outward steps. The same holds for $f$ with $U_\sigma$ in place of $E_\sigma$, with equality at the edge. Both ratios are at least $b/d_k$, because the energies are positive. As $K$ grows $f$ tends to $c$, since its energy converges to an isolated level; so $f_0$ tends to $c_0>0$. With $\langle f|c\rangle\le1$, \eqref{id} then bounds the error from below by products of $(b/d_k)^2$, which have the same factorial form as \eqref{law}.

An upper limit on the ratio also follows. If $Fm_k^2>E_\sigma$, then $d_k-E_\sigma>2b$, and \eqref{rec} gives $c_{k+1}-c_k>c_k-c_{k-1}$. An outward increase here would continue for ever, which a normalisable vector forbids. So $c_{k+1}<c_k$, and
\begin{equation}
\frac{b}{d_k-E_\sigma}<\frac{c_k}{c_{k-1}}<\frac{b}{Fm_k^2+V/4-E_\sigma}.
\end{equation}

In the A sector both edges contribute equally. Going from $K-1$ to $K$ adds one outward step to $f$ and one to $c$, so at leading order for large $K$
\begin{equation}
\frac{(U_0-E_0)_K}{(U_0-E_0)_{K-1}}\simeq\frac{b^2}{(d_K-E_0)(d_{K+1}-E_0)}.\label{ratio}
\end{equation}

\subsection{From the levels to the splitting}

The splitting error is the E error minus the A error. Both are non-negative, so its magnitude is at most the larger of the two. They do not cancel at large $K$. The negative edge of $\sigma=1$ has $|m|=3(j-\frac13)$ for $j=|k|$, against $3j$ in A. Relative to A, each of the two edge coefficients in \eqref{id} gains
\begin{equation}
\prod_{j\le K}\left(\frac{j}{j-1/3}\right)^2\propto K^{2/3},
\end{equation}
so the E error exceeds the A error by a factor growing as $K^{4/3}$. Eventually $\Delta^K$ approaches $\Delta$ from above, at the factorial rate.

\section{Two limits}

\paragraph{Low barrier.} For $V\ll F$, second-order perturbation theory within each sector suffices. The state $m=0$ couples to $m=\pm3$, and $m=1$ to $m=-2$ and $4$, with energy gaps $3F$ and $15F$:
\begin{align}
E_0&\simeq\frac V2-\frac{2b^2}{9F}=\frac V2-\frac{V^2}{72F},\\
E_1&\simeq F+\frac V2-\frac{b^2}{F}\left(\frac13+\frac1{15}\right)=F+\frac V2-\frac{V^2}{40F}.
\end{align}
Hence $\Delta\simeq F-V^2/(90F)$. The splitting is then a rotational spacing, and $K=1$ contains every state used.

\paragraph{High barrier.} Near a minimum the potential is $\frac94V\phi^2-\frac{27}{16}V\phi^4$. The quadratic part gives the energy $\frac32\sqrt{FV}$ and $\langle\phi^2\rangle=\frac13\sqrt{F/V}$. The Gaussian value $\langle\phi^4\rangle=3\langle\phi^2\rangle^2=F/(3V)$ makes the quartic shift $-\frac9{16}F$. Tunnelling joins neighbouring wells with a leading semiclassical exponent
\begin{equation}
\int_0^{2\pi/3}\sqrt{\frac VF}\,\sin\frac{3\phi}2\,d\phi=\frac43\sqrt{\frac VF}.
\end{equation}
So $\Delta$ shrinks roughly as $e^{-(4/3)\sqrt{V/F}}$, apart from a slower prefactor not derived here. Both the basis and the precision must then resolve a much smaller quantity.

\section{Worked example}

Take a model top with $I=20000\,m_ea_0^2$ and $V=1.5\times10^{-3}\,E_h$. Then $F=2.5\times10^{-5}\,E_h$, $V/F=60$ and $b=15F$. The values quoted here are in the numerical output or follow from the formulas and the output by short arithmetic; the convergence study used 50-digit arithmetic.

The levels are $E_0=2.75513\times10^{-4}\,E_h$ and $E_1=2.75646\times10^{-4}\,E_h$. The high-barrier estimate $(11.62-0.56)F=2.76\times10^{-4}\,E_h$ is close. The splitting is
\begin{equation}
\Delta=1.32941\times10^{-7}\,E_h,
\end{equation}
or $0.8747$ GHz, about $0.05\%$ of either level.

An independent test used no basis. Two solutions of the differential equation were propagated over $2\pi/3$. Their propagator has unit determinant, and a sector function gains the phase $e^{2\pi i\sigma/3}$, so its trace must be $2\cos(2\pi\sigma/3)$: $2$ for A and $-1$ for E. The resulting splitting agrees to all ten digits printed.

At $K=2$, $\Delta^K=1.537\times10^{-6}\,E_h$, and the lower end of \eqref{int} is negative: the interval does not even fix the sign. At $K=4$ it runs from $1.3275$ to $1.3345\times10^{-7}\,E_h$. The E and A errors are $4.964$ and $1.584\times10^{-10}\,E_h$; their difference, $3.380\times10^{-10}\,E_h$, is $0.25\%$ of $\Delta$. At $K=6$ the relative width is $2.8\times10^{-8}$, the first below $10^{-6}$.

The bound \eqref{prior} can be followed by hand for $\sigma=1$, $K=4$, where $T(m)=15/(m^2-16)$. On the negative side $m=-8,-11$ qualify and $m_{\rm out}=-14$; on the positive side $m=7,10,13$ qualify and $m_{\rm out}=16$. The two contributions are
\begin{align}
15F\,(0.0833)(0.3125\times0.1429)^2&=2.49\times10^{-3}F,\\
15F\,(0.0625)(0.4545\times0.1786\times0.0980)^2&=5.9\times10^{-5}F.
\end{align}
Their sum is $6.38\times10^{-8}\,E_h$. It is safe but some 190 times the actual splitting error, so \eqref{int} is the better stopping rule.

The ratio of successive splitting errors falls from $0.12$ at $K=2$ to $2.6\times10^{-4}$ at $K=10$. A pure exponential would keep it constant. For the A level at $K=10$, $E_0=11.02F$ and \eqref{ratio} gives
\begin{equation}
\frac{15^2}{(930-11.02)(1119-11.02)}=2.2098\times10^{-4},
\end{equation}
against $2.2108\times10^{-4}$ computed. The E error is $2.4$ times the A error at $K=3$ and $8.7$ times at $K=10$. This growth is slower than $K^{4/3}$, so the asymptotic power is not yet reached.

\section{Rounding and other failure modes}

A backward-stable symmetric eigensolver has an absolute error of order $u\|H_K\|$, with $u\simeq1.1\times10^{-16}$ in double precision. It does not scale with $\Delta$. The norm grows as $9FK^2$, so enlarging a converged basis can make matters worse. In the example at $K=10$, $\|H_K\|\simeq0.025\,E_h$ gives an expected error near $3\times10^{-18}\,E_h$, or $2\times10^{-11}$ of $\Delta$; the relative error in this run was $1.7\times10^{-12}$, a value that depends on the rounding and can be as large as the estimate.

Raise the barrier to $0.02\,E_h$, so $V/F=800$, and take $K=22$. This is about $12.6$ kcal/mol, well above the few kcal/mol usual for methyl groups; it serves as a numerical stress test. Extended precision gives $\Delta=1.274\times10^{-18}\,E_h$, with a certified relative width below $10^{-6}$. Now $u\|H_K\|\simeq1.4\times10^{-17}\,E_h$ exceeds the splitting, and double precision returned $-3.3\times10^{-17}\,E_h$ in this run. That number is rounding noise: its size and even its sign can change with the solver, the numerical library or $K$. Since $\Delta>0$ is proved, a negative result from a converged basis signals rounding; a positive one is no proof of accuracy. With this energy zero even a perfect solver could not give $\Delta$ accurately: near the level, about $10^{-3}\,E_h$, adjacent double-precision numbers differ by $2.2\times10^{-19}\,E_h$, or $17\%$ of $\Delta$. That particular limit can be moved: in units of $F$ the matrix entries are exact integers, and subtracting $42F$ from the diagonal puts the level near $-0.14F$, where the spacing is $0.05\%$ of $\Delta$. The solver's own error remains, however. When $\Delta$ is found by subtracting two eigenvalues, a safe working precision satisfies $u\|H_K\|\ll\mathrm{tol}\times\Delta$, and the levels must be subtracted before conversion to double. The subtraction can also be avoided: the trace $D(E)$ of the propagator falls from $2$ to $-1$ across $\Delta$, so for a narrow splitting $\Delta\simeq3/|D'(E)|$, though this carries no certified bound.

The scheme also depends on the form of $H$:
\begin{itemize}
\item For $V<0$, shift $\phi$ by $\pi/3$ and use $|V|$; both levels move by $-|V|$ and the splitting is unchanged.
\item A $\cos6\phi$ term keeps the sectors but couples $k$ to $k\pm2$. The tail bound must be rederived, and positivity can fail if that coupling has the opposite sign.
\item A $\cos\phi$ or $\cos2\phi$ term mixes the sectors, and the separation then no longer applies. Asymmetric surroundings do not produce such terms for a rigid CH$_3$ top: a turn by $2\pi/3$ only permutes identical nuclei, so the potential keeps period $2\pi/3$. They arise when the three arms of the top are not equivalent, as in CH$_2$F, or in CH$_2$D through zero-point energy.
\item If $F$ varies with $\phi$, or the torsion couples to other motion, the interval still certifies the model's splitting, but not that of the molecule.
\end{itemize}

\section*{Numbers as computed}
\begin{verbatim}
moment of inertia I = 20000.0 m_e a0^2
rotor constant F = 2.500000e-05 Eh
barrier V = 1.500000e-03 Eh; V/F = 60.000
coupling magnitude V/4 = 3.750000e-04 Eh
largest cross-sector element = 2.9e-18 Eh
A level = 2.755129624712e-04 Eh
E level = 2.756459037029e-04 Eh
splitting Delta = 1.329412316488e-07 Eh
splitting Delta = 0.874711 GHz
Delta from Hill discriminant = 1.329412316e-07 Eh
K, Delta^K (Eh), Delta^K - Delta (Eh), ratio to previous error
 1 1.1406271621e-05 1.127e-05 -
 2 1.5366582235e-06 1.404e-06 1.245e-01
 3 1.7137782398e-07 3.844e-08 2.738e-02
 4 1.3327924179e-07 3.380e-10 8.794e-03
 5 1.3294249050e-07 1.259e-12 3.724e-03
 6 1.3294123398e-07 2.327e-15 1.849e-03
 7 1.3294123165e-07 2.375e-18 1.020e-03
 8 1.3294123165e-07 1.445e-21 6.084e-04
 9 1.3294123165e-07 5.562e-25 3.849e-04
10 1.3294123165e-07 1.420e-28 2.552e-04
K, certified lower and upper Delta (Eh), a priori error bound (Eh)
 2 -2.461843131e-06 3.761270226e-06 1.31e-04
 3 9.797913657e-08 2.015474422e-07 5.47e-06
 4 1.327473557e-07 1.334475835e-07 6.38e-08
 5 1.329407194e-07 1.329429384e-07 2.89e-10
 6 1.329412309e-07 1.329412346e-07 6.18e-13
 7 1.329412316e-07 1.329412317e-07 7.04e-16
smallest K with relative width below 1e-6: 6
relative width at that K = 2.77e-08
E error / A error at K=3: 2.397
E error / A error at K=10: 8.659
A error ratio K=10 to 9 = 2.21082e-04
predicted A error ratio = 2.20976e-04
A error at K=4: direct 1.583611e-10 Eh
A error at K=4: identity 1.583611e-10 Eh
E error at K=4: direct 4.963712e-10 Eh
E error at K=4: identity 4.963712e-10 Eh
double precision relative error of Delta = 1.7e-12
high barrier = 2.000e-02 Eh, K = 22
high-barrier Delta, extended = 1.274359e-18 Eh
high-barrier Delta, double = -3.295975e-17 Eh
high-barrier double relative error = 2.69e+01
\end{verbatim}
